**Symmetry test of the NV-centre link between ³E and ¹A₁**

The program builds all fifteen states of four electrons in a₁, eₓ, e_y and shows that spin-orbit coupling links ¹A₁ to the A₁ sublevel of ³E, with zero link to A₂, E₁,₂ and mₛ = 0. The strength is V = λ⊥|c_g/√2 − c_d|, where λ⊥ is the transverse spin-orbit constant and c_g, c_d are the amplitudes of a₁²e² and e⁴ in the singlet. It asserts that C₃ᵥ leaves two of nine spin-orbit constants, that a random operator made symmetric by group averaging obeys the same zeros, and that the transverse part joins mₛ = 0 to no singlet of the model. It also compares V, the phonon weights, and the strain and magnetic-field formulas with direct numerical calculations, and tests golden-rule decay on a dense ladder of levels. For rough model parameters the output gives V = 20.7 GHz, a cold A₁ crossing rate of 77 µs⁻¹ and a shelved fraction of 0.48. At 300 K the orbitally averaged rate from mₛ = ±1 is 20 µs⁻¹. The dynamic Jahn-Teller effect, the full phonon spectrum and spin-spin level shifts are not included.

## Check in Python

```python
"""Result under test: in the NV centre (C3v, four electrons in a1, ex, ey) the singlet 1A1
is linked by spin-orbit coupling to the A1 sublevel of 3E only, with strength
V = lam_perp*(c_g/sqrt2 - c_d), and not to A2, E1,2 or the ms = 0 sublevels.
lam_perp, lam_z : transverse and axial constants of h = lam_perp(lx sx + ly sy) + lam_z lz sz
c_g, c_d        : amplitudes of a1^2 e^2 and e^4 in 1A1;  V : coupling (GHz, energy / h)
gap, U, share   : a1-e hole energy, on-site hole repulsion, carbon share of the a1 orbital
S, hw           : Huang-Rhys factor and phonon energy of one effective mode
All parameters are rough round values; the levels come from a model, not from first principles.
"""
import math
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.special import iv

gap, U, share = 2.0, 2.5, 0.5            # eV, eV, dimensionless
lam_z, lam_perp = 10.0, 40.0             # GHz
S, hw, tau_rad = 3.5, 0.070, 12.0        # -, eV, ns
temperature, field, strain, distortion = 300.0, 0.010, 5.0, 0.050  # K, T, GHz, eV

# ---- Fock space: spin orbital = 2*orbital + spin, orbitals ordered a1, ex, ey
low, sign, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
C = []
for i in range(6):
    m = np.eye(1)
    for j in range(6):
        m = np.kron(m, sign if j < i else (low if j == i else one))
    C.append(m)
occ = list(combinations(range(6), 4))
sector = [sum(2**(5 - i) for i in o) for o in occ]


def cut(op):
    return op[np.ix_(sector, sector)]


def many(h):
    """Many-electron operator of a one-electron 6x6 matrix."""
    return cut(sum(h[i, j] * C[i].T @ C[j] for i in range(6) for j in range(6)))


eps = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[i, j, k], eps[i, k, j] = 1, -1
order = [2, 0, 1]
l = [-1j * eps[k][np.ix_(order, order)] for k in range(3)]
s = [np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
     np.diag([1, -1]) / 2]
h_perp = np.kron(l[0], s[0]) + np.kron(l[1], s[1])
h_z = np.kron(l[2], s[2])
H_perp, H_z = lam_perp * many(h_perp), lam_z * many(h_z)
H_so = H_perp + H_z
Sx, Sy, Sz = [many(np.kron(np.eye(3), q)) for q in s]
Lz = many(np.kron(l[2], np.eye(2)))
S2 = Sx @ Sx + Sy @ Sy + Sz @ Sz

# ---- spin-free Hamiltonian: two interacting holes on three carbons and one nitrogen
site = np.zeros((4, 3))
site[:3, 0], site[3, 0] = math.sqrt(share / 3), math.sqrt(1 - share)
site[:3, 1] = np.array([2, -1, -1]) / math.sqrt(6)
site[:3, 2] = np.array([0, 1, -1]) / math.sqrt(2)
full = gap * sum(C[q] @ C[q].T for q in (0, 1))
for row in site:
    up = sum(row[i] * C[2 * i].T for i in range(3))
    down = sum(row[i] * C[2 * i + 1].T for i in range(3))
    fill = up @ down                      # removes a pair of holes from one site
    full = full + U * fill.T @ fill
H0 = cut(full)
energy, vec = np.linalg.eigh(H0)
vec = vec.astype(complex)
singlet, trip = vec[:, 5], vec[:, 6:12]
spins = np.real(np.einsum('ia,ij,ja->a', vec.conj(), S2, vec))
assert np.allclose(spins[3:6], 0, atol=1e-9) and np.allclose(spins[6:12], 2, atol=1e-9)
assert np.ptp(energy[6:12]) < 1e-9 and energy[12] - energy[11] > 0.1
assert energy[5] - energy[4] > 0.1 and energy[6] - energy[5] > 0.1

# ---- joint spin and orbital symmetry operations
c, sn = math.cos(2 * math.pi / 3), math.sin(2 * math.pi / 3)
rot = np.kron(np.array([[1, 0, 0], [0, c, -sn], [0, sn, c]]),
              np.diag(np.exp([-1j * math.pi / 3, 1j * math.pi / 3])))
mir = np.kron(np.diag([1, 1, -1]), np.array([[0, -1], [1, 0]])).astype(complex)


def lift(u):
    return np.array([[np.linalg.det(u[np.ix_(a, b)]) for b in occ] for a in occ])


R, M, I15 = lift(rot), lift(mir), np.eye(15)
turns = [I15, R, R @ R]
group = turns + [M @ g for g in turns]
for g in (R, M):
    assert np.allclose(g @ H0, H0 @ g, atol=1e-9)
    assert np.allclose(g @ H_so, H_so @ g, atol=1e-9)
P_A1 = sum(group) / 6
P_A2 = (sum(group[:3]) - sum(group[3:])) / 6
P_E = I15 - P_A1 - P_A2
assert np.allclose(P_A1 @ singlet, singlet, atol=1e-9)

# only two spin-orbit constants survive among nine
cols = []
for a in l:
    for b in s:
        x = np.kron(a, b)
        cols.append(np.concatenate([(u @ x @ u.conj().T - x).ravel() for u in (rot, mir)]))
n_constants = 9 - np.linalg.matrix_rank(np.array(cols).T, tol=1e-9)
assert n_constants == 2

# ---- the sublevels of 3E
P3E, P_pm = trip @ trip.conj().T, Sz @ Sz
P_0 = I15 - P_pm


def span(p):
    w, v = np.linalg.eigh((p + p.conj().T) / 2)
    return v[:, w > 0.5]


sub = {'A1': span(P3E @ P_A1), 'A2': span(P3E @ P_A2),
       'E1,2': span(P3E @ P_E @ P_pm), 'ms=0': span(P3E @ P_0)}
assert [v.shape[1] for v in sub.values()] == [1, 1, 2, 2]
assert np.allclose(P_E @ sub['ms=0'], sub['ms=0'], atol=1e-9)
assert np.allclose(P_pm @ sub['A1'], sub['A1'], atol=1e-9)


def mean(op, v):
    return float(np.real(np.trace(v.conj().T @ op @ v)) / v.shape[1])


def link(op, v, target=singlet):
    return float(np.linalg.norm(v.conj().T @ op @ target))


shift = {k: mean(H_so, v) for k, v in sub.items()}
product = {k: mean(Lz @ Sz, v) for k, v in sub.items()}
coupling = {k: link(H_so, v) for k, v in sub.items()}
for k, f, p in [('A1', .5, -1), ('A2', .5, -1), ('E1,2', -.5, 1), ('ms=0', 0, 0)]:
    assert abs(shift[k] - f * lam_z) < 1e-8 and abs(product[k] - p) < 1e-8
assert max(coupling[k] for k in ('A2', 'E1,2', 'ms=0')) < 1e-8 < coupling['A1']
assert link(H_z, trip) < 1e-8

# any invariant operator obeys the same rule
rng = np.random.default_rng(4)
X = rng.normal(size=(15, 15)) + 1j * rng.normal(size=(15, 15))
X = X + X.conj().T
X_inv = sum(g @ X @ g.conj().T for g in group) / 6
assert link(X, sub['ms=0']) > 0.1 and link(X_inv, sub['A1']) > 0.01
assert max(link(X_inv, sub[k]) for k in ('A2', 'E1,2', 'ms=0')) < 1e-9

# spin rule: the transverse part joins ms = 0 to no singlet at all
singlets = vec[:, [3, 4, 5, 12, 13, 14]]
assert np.linalg.norm(S2 @ singlets) < 1e-8
assert np.linalg.norm(sub['ms=0'].conj().T @ H_perp @ singlets) < 1e-8

# size of the allowed element, against a two-configuration formula
two = np.array([[2 * U / 3, math.sqrt(2) * share * U / 3],
                [math.sqrt(2) * share * U / 3,
                 2 * gap + U * (share**2 / 3 + (1 - share)**2)]])
e_two, v_two = np.linalg.eigh(two)
c_g, c_d = abs(v_two[:, 0])
V_formula = lam_perp * (c_g / math.sqrt(2) - c_d)
V = coupling['A1']
assert abs(e_two[0] - energy[5]) < 1e-8 and abs(V - abs(V_formula)) < 1e-7
n_a1 = many(np.kron(np.diag([1, 0, 0]), np.eye(2)))
ground_part = (n_a1 @ singlet) / np.linalg.norm(n_a1 @ singlet)
double_part = singlet - n_a1 @ singlet / 2
double_part = double_part / np.linalg.norm(double_part)
V_pure, V_double = link(H_so, sub['A1'], ground_part), link(H_so, sub['A1'], double_part)
assert abs(V_pure - lam_perp / math.sqrt(2)) < 1e-7 and abs(V_double - lam_perp) < 1e-7

# axial link of ms = 0 to the lower 1E, against its mixing formula
off = math.sqrt(2 * share) * U / 3
v_e = np.linalg.eigh(np.array([[U / 3, off], [off, gap + 2 * share * U / 3]]))[1]
admix = abs(v_e[1, 0])
links_1E = np.linalg.svd(sub['ms=0'].conj().T @ H_so @ vec[:, 3:5], compute_uv=False)
assert np.allclose(links_1E, admix * lam_z / 2, atol=1e-7)

# ---- phonon factors: displaced oscillator diagonalized in a basis
N = 90
b = np.diag(np.sqrt(np.arange(1, N)), 1)
osc = np.linalg.eigh(np.diag(np.arange(N)) + math.sqrt(S) * (b + b.T))[1]**2


def cold(n):
    return math.exp(-S) * S**n / math.factorial(n)


def warm(n, T):
    nb = 1 / math.expm1(hw * const.e / (const.k * T))
    return (math.exp(-S * (2 * nb + 1)) * ((nb + 1) / nb)**(n / 2)
            * iv(n, 2 * S * math.sqrt(nb * (nb + 1))))


E_drop = energy[6] - energy[5]
n_ph = round(E_drop / hw)
boltz = math.exp(-hw * const.e / (const.k * temperature))
thermal_sum = sum((1 - boltz) * boltz**m * osc[m, m + n_ph] for m in range(25))
assert abs(osc[0, n_ph] / cold(n_ph) - 1) < 1e-8
assert abs(thermal_sum / warm(n_ph, temperature) - 1) < 1e-6


def rate(v_GHz, weight):
    """Golden-rule rate in 1/us."""
    v = v_GHz * 1e9 * const.h
    return 2 * math.pi / const.hbar * v**2 * weight / (hw * const.e) * 1e-6


# golden rule against exact decay into a dense ladder (hbar = 1);
# the finite band width leaves an error of about one percent
G, d = 0.1, 0.01
ladder = np.diag(np.concatenate([[0.], np.arange(-400, 401) * d]))
ladder[0, 1:] = ladder[1:, 0] = math.sqrt(G * d / (2 * math.pi))
w, v = np.linalg.eigh(ladder)
survival = abs(np.sum(v[0]**2 * np.exp(-1j * w * 10.0)))**2
assert abs(survival - math.exp(-1)) < 0.02

rate_A1 = rate(V, cold(n_ph))
rate_rad = 1e3 / tau_rad
rate_warm = rate(V, warm(n_ph, temperature)) / 4
n_1E = round((energy[6] - energy[3]) / hw)
rate_0_1E = rate(links_1E[0], cold(n_1E))

# ---- effects outside the ideal picture
w_site = np.array([2, -1, -1, 0]) / 3
W = many(np.kron(site.T @ np.diag(w_site) @ site, np.eye(2)))
W3 = trip.conj().T @ W @ trip
so3 = trip.conj().T @ H_so @ trip
amp = trip.conj().T @ H_so @ singlet


def strengths(extra):
    """Squared link to 1A1 of the six sublevels, lowest first, in units of V^2."""
    v = np.linalg.eigh(so3 + extra)[1]
    return abs(v.conj().T @ amp)**2 / V**2


st = strengths(strain * W3 / np.ptp(np.linalg.eigvalsh(W3)))
strain_share = st[:2].sum()
assert st[2:4].sum() < 1e-12
assert abs(strain_share - (1 - lam_z / math.hypot(lam_z, strain)) / 2) < 1e-8
g_e = abs(const.physical_constants['electron g factor'][0])
mu_B = const.physical_constants['Bohr magneton'][0]
zeeman = g_e * mu_B * field / const.h * 1e-9
field_leak = strengths(zeeman * trip.conj().T @ Sx @ trip)[2:4].mean()
assert abs(field_leak / (zeeman / lam_z)**2 - 1) < 0.03   # next order in zeeman/lam_z


def distorted(w0):
    """Mean squared link per ms=0 level over that per ms=+-1 level."""
    v = np.linalg.eigh(H0 + w0 * W)[1]
    f = v[:, 6:12].conj() @ (v[:, 6:12].T @ (H_so @ v[:, 5]))
    return (np.linalg.norm(P_0 @ f)**2 / 2) / (np.linalg.norm(P_pm @ f)**2 / 4)


leak = distorted(distortion)
assert distorted(0.0) < 1e-12 < distorted(0.001)
assert abs(distorted(0.001) / distorted(0.0005) / 4 - 1) < 0.05
axial_ground = link(H_so, vec[:, :3])
assert abs(axial_ground - c_g * lam_z) < 1e-7

print(f"orbital gap {gap:.1f} eV, repulsion {U:.1f} eV, carbon share of a1 {share:.1f}")
print(f"lam_z {lam_z:.0f} GHz, lam_perp {lam_perp:.0f} GHz")
print(f"phonon {1e3*hw:.0f} meV, Huang-Rhys factor {S:.1f}, radiative lifetime {tau_rad:.0f} ns")
print(f"independent spin-orbit constants allowed: {n_constants} of 9")
for name, k in [('3A2', 0), ('1E', 3), ('1A1', 5), ('3E', 6), ('upper 1E', 12),
                ('upper 1A1', 14)]:
    print(f"level {name}: {energy[k]-energy[0]:.3f} eV")
for k in sub:
    print(f"3E {k}: shift {shift[k]+0.0:.2f} GHz, mean Lz*Sz {product[k]:.2f},"
          f" link to 1A1 {coupling[k]:.3f} GHz")
print(f"1A1 amplitudes: c_g {c_g:.4f}, c_d {c_d:.4f} (opposite signs)")
print(f"V for pure a1^2 e^2: {V_pure:.2f} GHz; for pure e^4: {V_double:.2f} GHz")
print(f"V with configuration mixing: {V:.2f} GHz = {V*1e9*const.h/const.e*1e6:.1f} micro-eV")
print(f"rate factor due to configuration mixing: {(V/V_pure)**2:.3f}")
print(f"3E - 1A1 drop: {E_drop:.3f} eV, {E_drop/hw:.2f} phonons, taken as {n_ph}")
print(f"phonon weight at 0 K: {cold(n_ph):.4f}; F = {cold(n_ph)/hw:.3f} per eV")
print(f"phonon weight at {temperature:.0f} K: {warm(n_ph, temperature):.4f}")
print(f"A1 crossing rate, cold: {rate_A1:.1f} per us")
print(f"same with {n_ph-1} phonons: {rate(V, cold(n_ph-1)):.1f} per us")
print(f"same with {n_ph+1} phonons: {rate(V, cold(n_ph+1)):.1f} per us")
print(f"radiative rate: {rate_rad:.1f} per us")
print(f"shelved fraction from A1, cold: {rate_A1/(rate_A1+rate_rad):.3f}")
print(f"orbitally averaged ms=+-1 rate at 300 K: {rate_warm:.1f} per us")
print(f"shelved fraction from ms=+-1 at 300 K: {rate_warm/(rate_warm+rate_rad):.3f}")
print(f"thermal energy at 300 K: {const.k*temperature/const.h*1e-9:.0f} GHz")
print(f"admixture amplitude of upper 1E configuration in 1E: {admix:.3f}")
print(f"ms=0 link to 1E: {links_1E[0]:.2f} GHz, {n_1E} phonons, rate {rate_0_1E:.1e} per us")
print(f"axial link 1A1 to ground 3A2 ms=0: {axial_ground:.2f} GHz")
print(f"strain splitting {strain:.0f} GHz: share of V^2 moved to lower ms=+-1 pair"
      f" {strain_share:.4f}")
print(f"strain splitting {strain:.0f} GHz: share of V^2 on ms=0 {st[2:4].sum():.1e}")
print(f"transverse field {1e3*field:.0f} mT: Zeeman energy {zeeman:.3f} GHz")
print(f"same field: ms=0 squared link per level / V^2 = {field_leak:.2e}")
print(f"E distortion {1e3*distortion:.0f} meV: ms=0 / ms=+-1 squared link {leak:.2e}")
print("tests ok")
```

Printed output:

```
orbital gap 2.0 eV, repulsion 2.5 eV, carbon share of a1 0.5
lam_z 10 GHz, lam_perp 40 GHz
phonon 70 meV, Huang-Rhys factor 3.5, radiative lifetime 12 ns
independent spin-orbit constants allowed: 2 of 9
level 3A2: 0.000 eV
level 1E: 0.532 eV
level 1A1: 1.561 eV
level 3E: 2.000 eV
level upper 1E: 3.135 eV
level upper 1A1: 4.939 eV
3E A1: shift 5.00 GHz, mean Lz*Sz -1.00, link to 1A1 20.749 GHz
3E A2: shift 5.00 GHz, mean Lz*Sz -1.00, link to 1A1 0.000 GHz
3E E1,2: shift -5.00 GHz, mean Lz*Sz 1.00, link to 1A1 0.000 GHz
3E ms=0: shift -0.00 GHz, mean Lz*Sz 0.00, link to 1A1 0.000 GHz
1A1 amplitudes: c_g 0.9842, c_d 0.1772 (opposite signs)
V for pure a1^2 e^2: 28.28 GHz; for pure e^4: 40.00 GHz
V with configuration mixing: 20.75 GHz = 85.8 micro-eV
rate factor due to configuration mixing: 0.538
3E - 1A1 drop: 0.439 eV, 6.28 phonons, taken as 6
phonon weight at 0 K: 0.0771; F = 1.101 per eV
phonon weight at 300 K: 0.0808
A1 crossing rate, cold: 77.4 per us
same with 5 phonons: 132.7 per us
same with 7 phonons: 38.7 per us
radiative rate: 83.3 per us
shelved fraction from A1, cold: 0.482
orbitally averaged ms=+-1 rate at 300 K: 20.3 per us
shelved fraction from ms=+-1 at 300 K: 0.196
thermal energy at 300 K: 6251 GHz
admixture amplitude of upper 1E configuration in 1E: 0.340
ms=0 link to 1E: 1.70 GHz, 21 phonons, rate 1.1e-09 per us
axial link 1A1 to ground 3A2 ms=0: 9.84 GHz
strain splitting 5 GHz: share of V^2 moved to lower ms=+-1 pair 0.0528
strain splitting 5 GHz: share of V^2 on ms=0 5.2e-31
transverse field 10 mT: Zeeman energy 0.280 GHz
same field: ms=0 squared link per level / V^2 = 7.83e-04
E distortion 50 meV: ms=0 / ms=+-1 squared link 4.62e-06
tests ok
```
